\section*{Hydroxyl profile in a diffusion-limited wet oxide}

\subsection*{Problem}

Silicon is oxidised in pure steam at $25$ atm and $800\,^{\circ}\mathrm{C}$. At the moment considered, the oxide is $x=500$ nm thick. The depth $z$ runs from the gas surface ($z=0$) to the silicon interface ($z=x$). Water dissolves as mobile molecules, of concentration $w(z)$, and reacts with the network to form immobile hydroxyl:
\begin{equation}
\mathrm{H_2O}+\mathrm{Si{-}O{-}Si}\rightleftharpoons 2\,\mathrm{SiOH}.
\label{eq:reaction}
\end{equation}
We write $S(z)=[\mathrm{OH}]$ and count hydroxyl groups, so that one reacted water molecule contributes two to $S$.

The model uses these assumed parameters at the stated temperature:
\begin{itemize}
\item diffusivity of molecular water, $D=5 \times 10^{-9}\ \mathrm{cm^2\,s^{-1}}$;
\item Henry coefficient of molecular water, $k_{\mathrm H}=10^{18}\ \mathrm{cm^{-3}\,atm^{-1}}$;
\item reaction constant, $K=S^2/w=4 \times 10^{21}\ \mathrm{cm^{-3}}$;
\item density of $\mathrm{SiO_2}$ formula units, $n=2.2 \times 10^{22}\ \mathrm{cm^{-3}}$.
\end{itemize}

Find:
\begin{enumerate}
\item the hydroxyl concentration at the gas surface and at $z=250$ nm;
\item the hydroxyl content per unit area;
\item the parabolic constant $B$, defined by $dx/dt=B/(2x)$, and the growth rate;
\item the factors by which $S(0)$ and $B$ change if the pressure is 1 atm instead, with the same $D$, $k_{\mathrm H}$ and $K$.
\end{enumerate}

\subsection*{Solution}

\paragraph{Premises.} The pressure is constant, and the gas surface is in equilibrium with the steam, so $w(0)=w_0=k_{\mathrm H}p$. Growth is diffusion-limited, so $w(x)=0$. Reaction \eqref{eq:reaction} is in local equilibrium, and the density of Si--O--Si bridges is taken as constant and absorbed into $K$. The hydrogen produced at the interface leaves without reacting with the oxide.

\paragraph{1. Profile.} Each volume element holds $w+S/2$ water molecules per unit volume, counting those that have reacted. Since molecular water alone moves,
\begin{equation}
\frac{\partial}{\partial t}\left(w+\frac{S}{2}\right)=-\frac{\partial J}{\partial z},
\qquad J=-D\frac{\partial w}{\partial z}.
\label{eq:balance}
\end{equation}
We drop the storage term on the left and check this step at the end. Then $J$ is uniform, $w$ is linear in $z$, and the two boundary values give
\begin{equation}
w(z)=w_0\left(1-\frac{z}{x}\right).
\end{equation}
Local equilibrium, $S=\sqrt{Kw}$, turns this line into a square root:
\begin{equation}
S(z)=S_0\sqrt{1-\frac{z}{x}},\qquad S_0=\sqrt{K k_{\mathrm H}p}.
\label{eq:profile}
\end{equation}
With the data,
\begin{align}
w_0&=(10^{18}\ \mathrm{cm^{-3}\,atm^{-1}})(25\ \mathrm{atm})
=2.50 \times 10^{19}\ \mathrm{cm^{-3}},\\
S_0&=\sqrt{(4 \times 10^{21}\ \mathrm{cm^{-3}})(2.50 \times 10^{19}\ \mathrm{cm^{-3}})}
=3.16 \times 10^{20}\ \mathrm{cm^{-3}}.
\end{align}
At $z=250$ nm, equation \eqref{eq:profile} gives $S=2.24 \times 10^{20}\ \mathrm{cm^{-3}}$.

\paragraph{2. Areal content.} Integration over the oxide gives
\begin{equation}
Q=\int_0^x S\,dz=\frac{2}{3}S_0x .
\end{equation}
Hence
\begin{equation}
Q=\frac{2}{3}(3.16 \times 10^{20}\ \mathrm{cm^{-3}})(5.00 \times 10^{-5}\ \mathrm{cm})
=1.05 \times 10^{16}\ \mathrm{cm^{-2}}.
\end{equation}

\paragraph{3. Growth.} The interface reaction is $\mathrm{Si}+2\,\mathrm{H_2O}\rightarrow\mathrm{SiO_2}+2\,\mathrm{H_2}$. A unit volume of new oxide therefore consumes $N=2n=4.40 \times 10^{22}\ \mathrm{cm^{-3}}$ water molecules. Because $w$ and $S$ vanish at the interface, all the water arriving there goes into growth:
\begin{equation}
N\frac{dx}{dt}=J=\frac{Dw_0}{x}
\quad\Longrightarrow\quad
B=\frac{2Dk_{\mathrm H}p}{N}.
\label{eq:B}
\end{equation}
Numerically,
\begin{align}
B&=\frac{2(5 \times 10^{-9}\ \mathrm{cm^2\,s^{-1}})(2.50 \times 10^{19}\ \mathrm{cm^{-3}})}{4.40 \times 10^{22}\ \mathrm{cm^{-3}}}
=5.68 \times 10^{-12}\ \mathrm{cm^2\,s^{-1}}
=568\ \mathrm{nm^2\,s^{-1}},\\
\frac{dx}{dt}&=\frac{568\ \mathrm{nm^2\,s^{-1}}}{2(500\ \mathrm{nm})}
=0.568\ \mathrm{nm\,s^{-1}}.
\end{align}

\paragraph{4. Pressure.} From \eqref{eq:profile} and \eqref{eq:B}, $S_0\propto\sqrt p$ while $B\propto p$. Going from 25 atm to 1 atm divides $S_0$ by 5.0 and $B$ by 25. The two laws agree because the flux follows the gradient of $w=S^2/K$, not that of $S$:
\begin{equation}
J=-\frac{D}{K}\frac{d(S^2)}{dz}=\frac{DS_0^2}{Kx}.
\end{equation}
The flux is quadratic in $S_0$, and $S_0^2$ is proportional to $p$.

\subsection*{Checking the premises}

\paragraph{Storage.} Integrate \eqref{eq:balance} over the oxide, using the profiles found above. Since $w$ and $S$ vanish at $z=x$, the moving limit adds no term, and
\begin{equation}
J(0)-J(x)=\frac{d}{dt}\left[x\left(\frac{w_0}{2}+\frac{S_0}{3}\right)\right]
=\left(\frac{w_0}{2}+\frac{S_0}{3}\right)\frac{dx}{dt}.
\end{equation}
Division by $J(x)=N\,dx/dt$ gives the relative change of flux across the oxide:
\begin{equation}
\frac{J(0)-J(x)}{J(x)}=\frac{w_0/2+S_0/3}{N}=0.27\,\%.
\end{equation}
This supports the uniform flux used in step 1.

\paragraph{Bridges.} Each formula unit supplies two Si--O--Si bridges, and each pair of hydroxyl groups uses one. The fraction used is largest at the gas surface, where it equals $(S_0/2)/(2n)=0.36\,\%$. This supports the constant bridge density in $K$.